**Muon decay asymmetry and polarization from forward-backward counts**

The program tests that the Michel spectrum of positive-muon decay has a positron-weighted mean asymmetry of 1/3, and that two opposite equal cones give $N_F/N_B=\alpha(1+A_0P)/(1-A_0P)$ with $A_0=(1+\cos\theta_0)/6$. Here $P$ is the polarization along the detector axis, $\alpha$ the forward-to-backward efficiency ratio and $\theta_0$ the cone half-angle. It asserts that the spectrum, the mean asymmetry, the threshold formula and the cone ratio agree with quadrature of the three-body V−A amplitude over explicit neutrino directions. It also draws random decays from that amplitude and asserts that the calibrated $\alpha$ and the polarization in three time windows agree with the model within four standard errors. The counting-error formula is compared with the spread of repeated Poisson counts, and the sensitivity to $\alpha$ with a finite difference. The output shows a mean asymmetry of 0.333333, or 0.333395 when the electron mass is kept. The recovered polarizations are 0.794, 0.494 and 0.259, against predicted window means of 0.802, 0.486 and 0.250.

## Check in Python

```python
# Result under test: in positive-muon decay the Michel spectrum
#   W(x,c) = x^2 [(3-2x) + P (2x-1) c],  x = E/E_max,  c = cos(theta),
# has a positron-weighted mean asymmetry 1/3, and opposite equal cones give
#   N_F/N_B = alpha (1 + A0 P)/(1 - A0 P),  A0 = (1 + cos(theta0))/6.
# P: polarization along the detector axis; alpha: efficiency ratio F/B;
# theta0: cone half-angle. Independent road: the three-body V-A amplitude with
# explicit neutrino momenta, integrated by quadrature and sampled at random.
# Energies and momenta inside the amplitude are in units of the muon mass.
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad

rng = np.random.default_rng(20240)


def amplitude(energy, momentum, cos_spin, u, phi):
    """Squared amplitude; positron along z, spin in the xz plane.
    u, phi: electron-neutrino direction in the neutrino-pair rest frame."""
    q0, qz = 1 - energy, -momentum
    q_squared = np.maximum(q0**2 - qz**2, 0)
    k1_e = (q0 + qz * u) / 2
    k1_z = (qz + q0 * u) / 2
    k1_x = np.sqrt(q_squared * (1 - u**2)) / 2 * np.cos(phi)
    sin_spin = np.sqrt(1 - cos_spin**2)
    spin_factor = k1_e - sin_spin * k1_x - cos_spin * k1_z
    k2_e, k2_z = q0 - k1_e, qz - k1_z
    return spin_factor * (energy * k2_e - momentum * k2_z)


u_nodes, u_weights = np.polynomial.legendre.leggauss(5)
phi_nodes = 2 * np.pi * np.arange(8) / 8


def neutrino_average(energy, momentum, cos_spin):
    e, p, c = np.broadcast_arrays(energy, momentum, cos_spin)
    values = amplitude(e[..., None, None], p[..., None, None],
                       c[..., None, None], u_nodes[:, None], phi_nodes)
    return np.einsum('...ij,i->...', values, u_weights) / 2 / len(phi_nodes)


def gauss(low, high, count):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    return (low + high) / 2 + (high - low) / 2 * nodes, (high - low) / 2 * weights


# Michel spectrum from the amplitude, on a grid of energies and angles
x_grid = np.linspace(0.05, 1, 20)[:, None]
c_grid = np.linspace(-1, 1, 9)[None, :]
from_amplitude = neutrino_average(x_grid / 2, x_grid / 2, c_grid)
michel = x_grid / 24 * (3 - 2 * x_grid + c_grid * (2 * x_grid - 1))
assert np.allclose(from_amplitude, michel, rtol=1e-11, atol=1e-14)


def energy_sums(mass_ratio, p_low=0.0):
    """Spectrum integrated over energy for emission along and against the spin."""
    p, weights = gauss(p_low, (1 - mass_ratio**2) / 2, 300)
    e = np.sqrt(p**2 + mass_ratio**2)
    measure = weights * p**2 / e
    return [np.sum(measure * neutrino_average(e, p, c)) for c in (1.0, -1.0)]


def contrast(pair):
    return (pair[0] - pair[1]) / (pair[0] + pair[1])


full = energy_sums(0.0)
mean_asymmetry = contrast(full)
assert abs(mean_asymmetry - 1 / 3) < 1e-11
plain_mean = quad(lambda x: (2 * x - 1) / (3 - 2 * x), 0, 1)[0]
assert abs(plain_mean - (np.log(3) - 1)) < 1e-11

muon_mev = physical_constants['muon mass energy equivalent in MeV'][0]
electron_mev = physical_constants['electron mass energy equivalent in MeV'][0]
mass_ratio = electron_mev / muon_mev
end_point = muon_mev * (1 + mass_ratio**2) / 2
massive_asymmetry = contrast(energy_sums(mass_ratio))
assert abs(massive_asymmetry - 1 / 3) < 1e-4

# Energy threshold
threshold = 0.5
for x0 in (0.2, threshold, 0.8):
    cut = energy_sums(0.0, x0 / 2)
    kept = sum(cut) / sum(full)
    kept_formula = 1 - 2 * x0**3 + x0**4
    cut_formula = (1 / 3 + 2 * x0**3 / 3 - x0**4) / kept_formula
    assert abs(kept - kept_formula) < 1e-11
    assert abs(contrast(cut) - cut_formula) < 1e-11
    if x0 == threshold:
        kept_half, asymmetry_half = kept, contrast(cut)

# Opposite cones: counts by quadrature of the amplitude over energy and angle
theta0_deg = 60.0
cos0 = np.cos(np.radians(theta0_deg))
x_nodes, x_weights = gauss(0, 1, 12)


def cone_count(c_low, c_high, polarization):
    c, c_weights = gauss(c_low, c_high, 6)
    e = x_nodes[:, None] / 2
    up = neutrino_average(e, e, c[None, :])
    down = neutrino_average(e, e, -c[None, :])
    mixed = (1 + polarization) / 2 * up + (1 - polarization) / 2 * down
    return np.einsum('i,ij,j->', x_weights * x_nodes, mixed, c_weights)


for cone_edge in (cos0, 0.0, 0.9):
    a_cone = (1 + cone_edge) / 6
    for pol in (-0.7, 0.3, 1.0):
        ratio = cone_count(cone_edge, 1, pol) / cone_count(-1, -cone_edge, pol)
        assert abs(ratio - (1 + a_cone * pol) / (1 - a_cone * pol)) < 1e-10
a0 = (1 + cos0) / 6
ratio_full = cone_count(cos0, 1, 1.0) / cone_count(-1, -cos0, 1.0)
hemisphere = contrast([cone_count(0, 1, 1.0), cone_count(-1, 0, 1.0)])
assert abs(hemisphere - 1 / 6) < 1e-10


# Random decays drawn from the three-body amplitude by rejection
def sample_decays(chunks=8, size=1_000_000):
    accepted = []
    for _ in range(chunks):
        e = rng.random(size) / 2
        c = rng.uniform(-1, 1, size)
        u = rng.uniform(-1, 1, size)
        phi = rng.uniform(0, 2 * np.pi, size)
        weight = e * amplitude(e, e, c, u, phi)
        assert weight.max() <= 0.0625 + 1e-12  # upper bound used for rejection
        accepted.append(c[rng.random(size) * 0.0625 < weight])
    return np.concatenate(accepted)


alpha_true, lifetime, relaxation = 1.25, 2.2, 0.5


def detect(cos_spin, polarization):
    """Boolean hits in the forward and backward cones."""
    spin = np.where(rng.random(cos_spin.size) < (1 + polarization) / 2, 1, -1)
    z = spin * cos_spin
    seen = rng.random(z.size) < 1 / alpha_true
    return z > cos0, (z < -cos0) & seen


calibration = []
for pol in (1.0, -1.0):
    hits_f, hits_b = detect(sample_decays(), pol)
    calibration.append((int(hits_f.sum()), int(hits_b.sum())))
(f_plus, b_plus), (f_minus, b_minus) = calibration
alpha = np.sqrt(f_plus / b_plus * f_minus / b_minus)
alpha_error = alpha / 2 * np.sqrt(sum(1 / n for pair in calibration for n in pair))
assert abs(alpha - alpha_true) < 4 * alpha_error


def corrected(f, b, balance):
    return (f - balance * b) / (f + balance * b)


def counting_error(f, b, balance):
    return 2 * balance * np.sqrt(f * b * (f + b)) / (f + balance * b)**2


decays = sample_decays()
times = rng.exponential(lifetime, decays.size)
hits_f, hits_b = detect(decays, np.exp(-relaxation * times))
rate = 1 / lifetime
rows = []
for t1, t2 in ((0, 1), (1, 2), (2, 4)):
    window = (times >= t1) & (times < t2)
    f, b = int((hits_f & window).sum()), int((hits_b & window).sum())
    measured = corrected(f, b, alpha) / a0
    stat = counting_error(f, b, alpha)
    from_alpha = 2 * f * b / (f + alpha * b)**2 * alpha_error
    error = np.hypot(stat, from_alpha) / a0
    total = rate + relaxation
    expected = (rate / total * (np.exp(-total * t1) - np.exp(-total * t2))
                / (np.exp(-rate * t1) - np.exp(-rate * t2)))
    assert abs(measured - expected) < 4 * error
    uncorrected = corrected(f, b, 1.0) / a0
    rows.append((t1, t2, f, b, f / b, measured, error, expected, uncorrected))

# Error formulas against the spread of repeated Poisson counts
f, b = rows[0][2:4]
repeated = corrected(rng.poisson(f, 200_000), rng.poisson(b, 200_000), alpha)
assert abs(repeated.std() / counting_error(f, b, alpha) - 1) < 0.01
step = 1e-5
slope = (corrected(f, b, alpha + step) - corrected(f, b, alpha - step)) / (2 * step)
assert abs(slope + 2 * f * b / (f + alpha * b)**2) < 1e-8
false_polarization = corrected(alpha_true, 1.0, 1.0) / a0

print(f"muon rest energy: {muon_mev:.3f} MeV")
print(f"electron rest energy: {electron_mev:.4f} MeV")
print(f"positron end-point energy: {end_point:.3f} MeV")
for x in (0.25, 0.5, 0.75, 1.0):
    pair = [float(neutrino_average(x / 2, x / 2, c)) for c in (1.0, -1.0)]
    print(f"asymmetry a(x) at x = {x:.2f}: {contrast(pair) + 0.0:.4f}")
print(f"mean asymmetry over emitted positrons: {mean_asymmetry:.6f}")
print(f"plain mean of a(x) over x: {plain_mean:.4f}")
print(f"mean asymmetry with electron mass: {massive_asymmetry:.6f}")
print(f"shift due to electron mass: {massive_asymmetry - 1/3:.2e}")
print(f"threshold x0: {threshold:.2f}")
print(f"fraction of positrons above threshold: {kept_half:.4f}")
print(f"mean asymmetry above threshold: {asymmetry_half:.4f}")
print(f"cone half-angle: {theta0_deg:.0f} degrees")
print(f"mean cosine over cone: {(1 + cos0) / 2:.4f}")
print(f"cone asymmetry A0: {a0:.4f}")
print(f"hemisphere asymmetry: {hemisphere:.4f}")
print(f"ratio F/B for P = 1, equal efficiencies: {ratio_full:.4f}")
print(f"ratio F/B for P = 1, with model alpha: {alpha_true * ratio_full:.4f}")
print(f"model alpha: {alpha_true:.2f}")
print(f"false polarization at P = 0 if alpha ignored: {false_polarization:.4f}")
print(f"model muon lifetime: {lifetime:.1f} microseconds")
print(f"model relaxation rate: {relaxation:.1f} per microsecond")
print(f"calibration counts, P = +1: F = {f_plus}, B = {b_plus}")
print(f"calibration ratio, P = +1: {f_plus / b_plus:.4f}")
print(f"calibration counts, P = -1: F = {f_minus}, B = {b_minus}")
print(f"calibration ratio, P = -1: {f_minus / b_minus:.4f}")
print(f"alpha from calibration: {alpha:.4f} +/- {alpha_error:.4f}")
print(f"decays simulated in relaxation run: {decays.size}")
for t1, t2, f, b, ratio, measured, error, expected, uncorrected in rows:
    print(f"window {t1}-{t2} microseconds: F = {f}, B = {b}, F/B = {ratio:.4f}")
    print(f"  P from ratio: {measured:.4f} +/- {error:.4f}")
    print(f"  P predicted (window mean): {expected:.4f}")
    print(f"  P if alpha ignored: {uncorrected:.4f}")
print("every check passed")
```

It prints:

```
muon rest energy: 105.658 MeV
electron rest energy: 0.5110 MeV
positron end-point energy: 52.830 MeV
asymmetry a(x) at x = 0.25: -0.2000
asymmetry a(x) at x = 0.50: -0.0000
asymmetry a(x) at x = 0.75: 0.3333
asymmetry a(x) at x = 1.00: 1.0000
mean asymmetry over emitted positrons: 0.333333
plain mean of a(x) over x: 0.0986
mean asymmetry with electron mass: 0.333395
shift due to electron mass: 6.12e-05
threshold x0: 0.50
fraction of positrons above threshold: 0.8125
mean asymmetry above threshold: 0.4359
cone half-angle: 60 degrees
mean cosine over cone: 0.7500
cone asymmetry A0: 0.2500
hemisphere asymmetry: 0.1667
ratio F/B for P = 1, equal efficiencies: 1.6667
ratio F/B for P = 1, with model alpha: 2.0833
model alpha: 1.25
false polarization at P = 0 if alpha ignored: 0.4444
model muon lifetime: 2.2 microseconds
model relaxation rate: 0.5 per microsecond
calibration counts, P = +1: F = 416862, B = 200263
calibration ratio, P = +1: 2.0816
calibration counts, P = -1: F = 250537, B = 332625
calibration ratio, P = -1: 0.7532
alpha from calibration: 1.2521 +/- 0.0024
decays simulated in relaxation run: 1333716
window 0-1 microseconds: F = 146182, B = 78068, F/B = 1.8725
  P from ratio: 0.7941 +/- 0.0093
  P predicted (window mean): 0.8018
  P if alpha ignored: 1.2150
window 1-2 microseconds: F = 87243, B = 54352, F/B = 1.6051
  P from ratio: 0.4942 +/- 0.0114
  P predicted (window mean): 0.4863
  P if alpha ignored: 0.9292
window 2-4 microseconds: F = 85485, B = 59978, F/B = 1.4253
  P from ratio: 0.2587 +/- 0.0113
  P predicted (window mean): 0.2499
  P if alpha ignored: 0.7014
every check passed
```
